# Thermally assisted tunnelling from a neutral-core trap in a triangular barrier: a numerical check

```python
"""
Result under test: thermally assisted tunnelling from a trap with a neutral core.
For a triangular barrier the emission enhancement is
    ln(e/e0) = (F/F_G)^2 = (q hbar F)^2 / (24 m (kT)^3),
with optimum tunnelling energy eps* = (q hbar F)^2 / (8 m (kT)^2) below the
band edge at the trap, valid while eps* is smaller than the trap depth.
Symbols: F field (V/nm internally), T temperature (K), m mass along the field
(free-electron masses), eps energy below the local band edge (eV), e emission
rate, e0 its zero-field value. H2M = hbar^2/m_electron in eV nm^2.
Contact coupling: rate = integral of local density of states times Boltzmann
factor times capture coefficient. Example: rough values for a 4H-SiC Schottky
contact, field along the c axis.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import airy, ive

KB = C.k / C.e
H2M = C.hbar**2 / C.m_e / C.e * 1e18
COUL = C.e / (4 * np.pi * C.epsilon_0) * 1e9   # eV nm

# Rough typical inputs
mass, mass_a, mass_b = 0.33, 0.58, 0.31
depth, field, temp = 0.65, 0.1, 400.0
eps_r, gap, barrier = 9.7, 3.2, 1.4
donors, sigma, valleys = 1e16, 1e-15, 3        # cm^-3, cm^2
f_break = 0.25                                 # V/nm
trap_distance = 100.0                          # nm from the metal
phonon = 0.07                                  # eV
kT = KB * temp


def char_field(T, m=mass):
    return np.sqrt(24 * m * (KB * T)**3 / H2M)


def law(F, T, m=mass):
    return (F / char_field(T, m))**2


def best_energy(F, T):
    return H2M * F**2 / (8 * mass * (KB * T)**2)


def cross_field(T):
    return KB * T * np.sqrt(8 * mass * depth / H2M)


def action(eps, F, band_gap=np.inf):
    """Twice the integral of kappa dx through the barrier, by quadrature."""
    def kappa(e):
        return np.sqrt(2 * mass / H2M * e * (1 - e / band_gap))
    return 2 * quad(kappa, 0, eps)[0] / F


def maximize(F, T, top, band_gap=np.inf):
    res = minimize_scalar(
        lambda e: action(e, F, band_gap) - e / (KB * T),
        bounds=(0, top), method="bounded", options={"xatol": 1e-8})
    return res.x, -res.fun


def airy_density(u):
    ai, aip, _, _ = airy(u)
    return aip**2 - u * ai**2


def enhancement(F, T, cut=None, capture=None):
    """e/e0 from the local density of states of a linear potential."""
    kt = KB * T
    if capture is None:
        capture = np.ones_like
    theta = (H2M * F**2 / (2 * mass))**(1 / 3)
    top = 40 * theta if cut is None else cut
    eps = np.linspace(-40 * kt, top, 60001)
    with_field = (np.pi * np.sqrt(theta) * airy_density(eps / theta)
                  * np.exp(eps / kt) * capture(eps))
    y = np.linspace(0, np.sqrt(40 * kt), 20001)
    no_field = 2 * y**2 * np.exp(-y**2 / kt) * capture(-y**2)
    return trapezoid(with_field, eps) / trapezoid(no_field, y)


# Numerical optimization against the closed forms
for F in (0.05, 0.1, 0.15):
    for T in (400.0, 500.0):
        e_num, g_num = maximize(F, T, 2.0)
        assert abs(e_num / best_energy(F, T) - 1) < 1e-3
        assert abs(g_num / law(F, T) - 1) < 1e-6
e_num, g_num = maximize(field, temp, 2.0)

# Traversal time under the barrier at the numerical optimum, divided by hbar
time_num = quad(lambda e: np.sqrt(mass / (2 * H2M * e)), 0, e_num)[0] / field
assert abs(time_num * 2 * kT - 1) < 1e-3

# Above the crossing field the best energy is the trap level itself
F_high = 1.2 * cross_field(temp)
e_end, g_end = maximize(F_high, temp, depth)
assert abs(e_end - depth) < 1e-4 and g_end < law(F_high, temp)
e_in, _ = maximize(0.8 * cross_field(temp), temp, depth)
assert e_in < 0.9 * depth

# Local thermal density from diagonalization of a lattice Hamiltonian
step, half = 0.04, 400
x = np.arange(-half, half + 1) * step
hop = H2M / (2 * mass * step**2)


def spectrum(F):
    E, V = eigh_tridiagonal(2 * hop - F * x, -hop * np.ones(2 * half))
    return E, V[half]**2


spectra = {F: spectrum(F) for F in (0.0, field / 2, field)}


def lattice_log(F, T):
    dens = [np.sum(w * np.exp(-E / (KB * T)))
            for E, w in (spectra[F], spectra[0.0])]
    return np.log(dens[0] / dens[1])


log_lat = lattice_log(field, temp)
power_F = np.log2(log_lat / lattice_log(field / 2, temp))
power_T = np.log2(lattice_log(field, 2 * temp) / log_lat)
assert abs(log_lat / law(field, temp) - 1) < 3e-3
assert abs(power_F - 2) < 0.01 and abs(power_T + 3) < 0.01

# Three-dimensional Airy density of states: prefactor exactly one
for F, T in ((0.05, 400.0), (0.1, 400.0), (0.1, 300.0), (0.15, 500.0)):
    assert abs(np.log(enhancement(F, T)) - law(F, T)) < 1e-4
# Its tail carries the tunnelling exponent and the factor 1/(8 pi u)
theta0 = (H2M * field**2 / (2 * mass))**(1 / 3)
u_tail = 12.0
tail = np.log(airy_density(u_tail) * 8 * np.pi * u_tail)
assert abs(tail + action(u_tail * theta0, field)) < 0.05

# Flat energy weight gives a different prefactor
for f in (2.0, 4.0):
    K = 2 / (np.sqrt(27) * f)
    w_peak = 2 / (3 * K)
    w = np.linspace(0, w_peak + 12, 40001)
    flat = trapezoid(2 * w * np.exp(w**2 - K * w**3 - f**2), w)
    flat_ratio = flat / (2 * np.sqrt(3 * np.pi) * f)
    assert abs(flat_ratio - 1) < 0.05 / f**2


# Single-mode multiphonon capture with Huang-Rhys factor S
def multiphonon(S):
    n = 1 / np.expm1(phonon / kT)
    arg = 2 * S * np.sqrt(n * (n + 1))

    def capture(eps):
        p = (depth - eps) / phonon
        return np.exp(p * phonon / (2 * kT)) * ive(np.abs(p), arg)
    return capture


S_match = depth / phonon
mp_rows = []
for S in (6.0, S_match, 12.0):
    cap = multiphonon(S)
    d = 1e-4
    slope = kT * np.log(cap(d) / cap(-d)) / (2 * d)
    mp_rows.append((S, slope, enhancement(field, temp, capture=cap)))
assert abs(mp_rows[1][1]) < 0.05
assert mp_rows[0][1] > 0.1 and mp_rows[2][1] < -0.05
assert mp_rows[0][2] > mp_rows[1][2] > mp_rows[2][2]

# Worked example
gain = np.exp(law(field, temp))
eps_star = best_energy(field, temp)
length = eps_star / field
m_dos = (mass * mass_a * mass_b)**(1 / 3)
N_c = 2 * valleys * (m_dos * C.m_e * C.k * temp
                     / (2 * np.pi * C.hbar**2))**1.5 * 1e-6
speed = np.sqrt(8 * C.k * temp / (np.pi * m_dos * C.m_e)) * 100
rate0 = sigma * speed * N_c * np.exp(-depth / kT)
width = eps_r * C.epsilon_0 * field * 1e9 / (C.e * donors * 1e6) * 1e9
cut_gain = enhancement(field, temp, cut=depth)
pf = 2 * np.sqrt(COUL * field / eps_r)
image_field = COUL / (4 * eps_r * trap_distance**2)
_, two_band = maximize(field, temp, depth, gap)
fill = (-(barrier - pf / 2) / kT + law(field, temp)) / np.log(10)

print("INPUTS (rough typical values)")
print(f"trap depth {depth:.2f} eV; temperature {temp:.0f} K")
print(f"field at trap {field*10:.2f} MV/cm; mass along c {mass:.2f} m_e")
print(f"basal masses {mass_a:.2f}, {mass_b:.2f} m_e; valleys {valleys}")
print(f"relative permittivity {eps_r:.1f}; gap {gap:.1f} eV")
print(f"donors {donors:.1e} cm^-3; cross-section {sigma:.1e} cm^2")
print(f"metal barrier {barrier:.1f} eV; phonon energy {phonon:.2f} eV")
print(f"trap distance from metal {trap_distance:.0f} nm")
print("RESULTS")
print(f"kT = {kT:.5f} eV")
print(f"characteristic field F_G = {char_field(temp)*10:.4f} MV/cm")
print(f"ln enhancement, law = {law(field, temp):.4f}")
print(f"enhancement, law = {gain:.3f}")
print(f"optimum energy below band edge = {eps_star:.4f} eV")
print(f"thermal promotion from trap = {depth-eps_star:.4f} eV")
print(f"thermal gain eps*/kT = {eps_star/kT:.4f}")
print(f"tunnelling exponent at optimum = {action(eps_star, field):.4f}")
print(f"tunnel length = {length:.3f} nm")
print(f"traversal time = {time_num*C.hbar/C.e*1e15:.3f} fs")
print(f"phonon period = {C.h/C.e/phonon*1e15:.1f} fs")
print(f"crossing field F_x = {cross_field(temp)*10:.3f} MV/cm")
print(f"band density of states N_c = {N_c:.3e} cm^-3")
print(f"mean thermal speed = {speed:.3e} cm/s")
print(f"zero-field emission rate = {rate0:.3e} 1/s")
print(f"emission time, zero field = {1e6/rate0:.2f} us")
print(f"emission time, with field (law) = {1e6/(rate0*gain):.2f} us")
print("CHECKS")
print(f"ln enhancement, numerical maximum = {g_num:.4f}")
print(f"ln enhancement, diagonalization = {log_lat:.4f}")
print(f"powers from diagonalization: F {power_F:.4f}, T {power_T:.4f}")
print(f"flat-weight integral/saddle formula, F=4F_G: {flat_ratio:.5f}")
print("TABLE F(MV/cm) T(K) eps*(eV) ln(law) ln(cut at trap) F/F_x")
for F in (0.05, 0.10, 0.15):
    for T in (300.0, 400.0, 500.0):
        lc = np.log(enhancement(F, T, cut=depth))
        print(f"{F*10:.1f} {T:.0f} {best_energy(F, T):.3f} "
              f"{law(F, T):.3f} {lc:.3f} {F/cross_field(T):.3f}")
print("NEGLECTED EFFECTS")
print(f"field/rough breakdown field ({f_break*10:.1f} MV/cm)"
      f" = {field/f_break:.2f}")
print(f"part of rate lost by cut at trap level = {1-cut_gain/gain:.2e}")
print(f"charged core: barrier lowering along the field {pf:.3f} eV, in units of kT {pf/kT:.2f}")
print(f"depletion width {width/1000:.2f} um, bias {field*width/2:.0f} V")
print(f"field change along tunnel path = {length/width:.1e} of F")
print(f"image-force field at trap = {image_field/field:.1e} of F")
print(f"ln law for a single valley, field along its basal axes = {law(field, temp, mass_a):.3f},"
      f" {law(field, temp, mass_b):.3f}")
print(f"maximum of WKB exponent alone, two-band dispersion = {two_band:.4f}")
print(f"log10 final-state filling from metal = {fill:.1f}")
for S, slope, g in mp_rows:
    print(f"multiphonon S={S:.2f}, relaxation {S*phonon:.2f} eV: "
          f"kT dln(c)/deps {slope:.3f}, enhancement {g:.2f}")
print("every check passed")
```

Output:

```
INPUTS (rough typical values)
trap depth 0.65 eV; temperature 400 K
field at trap 1.00 MV/cm; mass along c 0.33 m_e
basal masses 0.58, 0.31 m_e; valleys 3
relative permittivity 9.7; gap 3.2 eV
donors 1.0e+16 cm^-3; cross-section 1.0e-15 cm^2
metal barrier 1.4 eV; phonon energy 0.07 eV
trap distance from metal 100 nm
RESULTS
kT = 0.03447 eV
characteristic field F_G = 0.6524 MV/cm
ln enhancement, law = 2.3492
enhancement, law = 10.478
optimum energy below band edge = 0.2429 eV
thermal promotion from trap = 0.4071 eV
thermal gain eps*/kT = 7.0477
tunnelling exponent at optimum = 4.6985
tunnel length = 2.429 nm
traversal time = 9.548 fs
phonon period = 59.1 fs
crossing field F_x = 1.636 MV/cm
band density of states N_c = 2.823e+19 cm^-3
mean thermal speed = 1.990e+07 cm/s
zero-field emission rate = 3.630e+03 1/s
emission time, zero field = 275.51 us
emission time, with field (law) = 26.30 us
CHECKS
ln enhancement, numerical maximum = 2.3492
ln enhancement, diagonalization = 2.3494
powers from diagonalization: F 2.0002, T -3.0004
flat-weight integral/saddle formula, F=4F_G: 0.99821
TABLE F(MV/cm) T(K) eps*(eV) ln(law) ln(cut at trap) F/F_x
0.5 300 0.108 1.392 1.392 0.408
0.5 400 0.061 0.587 0.587 0.306
0.5 500 0.039 0.301 0.301 0.245
1.0 300 0.432 5.569 5.517 0.815
1.0 400 0.243 2.349 2.348 0.611
1.0 500 0.155 1.203 1.203 0.489
1.5 300 0.972 12.529 10.265 1.223
1.5 400 0.547 5.286 5.044 0.917
1.5 500 0.350 2.706 2.679 0.734
NEGLECTED EFFECTS
field/rough breakdown field (2.5 MV/cm) = 0.40
part of rate lost by cut at trap level = 8.95e-04
charged core: barrier lowering along the field 0.244 eV, in units of kT 7.07
depletion width 5.36 um, bias 268 V
field change along tunnel path = 4.5e-04 of F
image-force field at trap = 3.7e-05 of F
ln law for a single valley, field along its basal axes = 1.337, 2.501
maximum of WKB exponent alone, two-band dispersion = 2.4699
log10 final-state filling from metal = -15.1
multiphonon S=6.00, relaxation 0.42 eV: kT dln(c)/deps 0.199, enhancement 24.55
multiphonon S=9.29, relaxation 0.65 eV: kT dln(c)/deps 0.016, enhancement 8.05
multiphonon S=12.00, relaxation 0.84 eV: kT dln(c)/deps -0.079, enhancement 5.02
every check passed
```
